Dear colleague,

The question for your stacked triangular XY antiferromagnet is whether the renormalisation flow of its two coupled order-parameter vectors ends at a fixed point. I derive the one-loop flow for $m$ vectors of $n$ components each, find its fixed points and the component numbers at which they appear or change stability, and then integrate the flow for $n=m=2$.

## 1. Model and premises

Let $\boldsymbol\phi_1,\dots,\boldsymbol\phi_m$ be real $n$-component fields in $d=4-\epsilon$ dimensions, with $\epsilon>0$ and statistical weight $e^{-\mathcal H}$, where

$$\mathcal H=\int d^dR\,\Big[\tfrac12\sum_a(\nabla\boldsymbol\phi_a)^2+\tfrac12 r\sum_a\boldsymbol\phi_a^2+W\Big],$$

$$W=u\Big(\sum_a\boldsymbol\phi_a^2\Big)^2+v\sum_{a,b}\big[(\boldsymbol\phi_a\cdot\boldsymbol\phi_b)^2-\boldsymbol\phi_a^2\boldsymbol\phi_b^2\big].\tag{1}$$

The double sum runs over all ordered pairs. My premises are these:

1. The fields contain wave vectors $|\mathbf k|<\Lambda$.
2. The dimensionless quartic couplings and $r/\Lambda^2$ count as quantities of order $\epsilon$, and their flow is kept through second order.
3. Short-wavelength modes are integrated out in the Gaussian (one-loop) approximation, and the local potential is kept through fourth order in the field.
4. The numbers $n$ and $m$ are integers with $n\ge m\ge2$. Once the flow equations are derived, I also let $n$ be a real parameter greater than 1 in them.

Collect the fields into an $n\times m$ matrix $\phi_{ia}$ and define

$$G=\phi^{\mathsf T}\phi,\qquad S_1=\operatorname{tr}G,\qquad S_2=\operatorname{tr}G^2 .$$

Since $G_{ab}=\boldsymbol\phi_a\cdot\boldsymbol\phi_b$,

$$W=uS_1^2+v(S_2-S_1^2)=(u-v)S_1^2+vS_2 .\tag{2}$$

Both traces are unchanged when $\phi$ is multiplied by an orthogonal matrix from the left or from the right, which is the symmetry $O(n)\times O(m)$. At $v=0$ the symmetry grows to $O(nm)$.

The $m$ eigenvalues of $G$ are non-negative, so $S_1^2/m\le S_2\le S_1^2$. For $v>0$ the minimum of $W$ at fixed $S_1$ lies at the lower bound, where $G$ is proportional to the unit matrix. The vectors are then orthogonal and of equal length, and I call this order chiral. For $v<0$ the minimum lies at the upper bound, where $G$ has rank one and the vectors are collinear. Inserting the two bounds in (2) shows that $W$ is positive for all nonzero fields if and only if

$$u>0,\qquad \frac vu<x_b\equiv\frac m{m-1}.\tag{3}$$

I shall use the abbreviations

$$N=nm,\qquad \sigma=n+m,\qquad q=(n-1)(m-1)=N-\sigma+1 .$$

## 2. Integrating out one shell

Split the field into a slow part $\phi$ and a fast part with wave vectors in the shell $\Lambda e^{-dl}<|\mathbf k|<\Lambda$. To read off the potential, take $\phi$ uniform. The term linear in the fast part then integrates to zero, because the fast part has no component at $\mathbf k=0$. The quadratic term has the kernel $k^2+r+W''$, where $W''$ is the $N\times N$ matrix of second derivatives $\partial^2W/\partial\phi_{ia}\partial\phi_{jb}$.

The shell contains $K_d\Lambda^d\,dl$ wave vectors per unit volume, with $K_d$ the area of the unit sphere in $d$ dimensions divided by $(2\pi)^d$. The Gaussian integral therefore adds to the potential

$$\tfrac12K_d\Lambda^d\,dl\;\operatorname{Tr}\ln(\Lambda^2+r+W'').$$

The matrix $W''$ is quadratic in $\phi$. Expanding the logarithm through fourth order in the field and dropping the constant leaves

$$K_d\Lambda^d\,dl\left[\frac{\operatorname{Tr}W''}{2(\Lambda^2+r)}-\frac{\operatorname{Tr}(W'')^2}{4(\Lambda^2+r)^2}\right].\tag{4}$$

For a slowly varying $\phi$ the term of first order in $W''$ keeps this local form and contains no gradient. A change in the gradient coefficient thus starts at second order in the couplings. It would enter the flow of $u$ and $v$ at third order, which premise 2 omits.

## 3. The two traces

By (2), $W''=(u-v)A+vB$, where $A$ and $B$ are the matrices of second derivatives of $S_1^2$ and $S_2$. The first derivatives are $4S_1\phi_{ia}$ and $4(\phi\phi^{\mathsf T}\phi)_{ia}$. Differentiating again gives

$$A_{ia,jb}=4\big(S_1\delta_{ij}\delta_{ab}+2\phi_{ia}\phi_{jb}\big),$$

$$B_{ia,jb}=4\big(\delta_{ij}G_{ab}+(\phi\phi^{\mathsf T})_{ij}\delta_{ab}+\phi_{ib}\phi_{ja}\big).$$

Setting $j=i$, $b=a$ and summing yields $\operatorname{Tr}A=4(N+2)S_1$ and $\operatorname{Tr}B=4(\sigma+1)S_1$. Hence

$$\operatorname{Tr}W''=4\big[(N+2)u-qv\big]S_1 .\tag{5}$$

Both matrices are symmetric, so the trace of a product is the sum of the products of corresponding entries. I evaluate the three products in turn, leaving aside their common factor 16.

- In $A^2$, the square of the first term gives $NS_1^2$, the cross term gives $4S_1^2$, and the square of the second term gives $4S_1^2$.
- In $AB$, the first term of $A$ gives $S_1$ times $(\sigma+1)S_1$. The second term gives $2S_2$ with each of the three terms of $B$.
- In $B^2$, the three squares give $nS_2$, $mS_2$ and $S_1^2$. The cross term of the first two gives $2S_1^2$, and each of the other two cross terms gives $2S_2$.

Adding these contributions,

$$\operatorname{Tr}A^2=16(N+8)S_1^2,$$

$$\operatorname{Tr}AB=16\big[(\sigma+1)S_1^2+6S_2\big],$$

$$\operatorname{Tr}B^2=16\big[3S_1^2+(\sigma+4)S_2\big].$$

In $\operatorname{Tr}(W'')^2/16$ the coefficient of $S_2$ is therefore $12(u-v)v+(\sigma+4)v^2$. The coefficient of $S_1^2$ is $(N+8)(u-v)^2+2(\sigma+1)(u-v)v+3v^2$. To return to the form (2), note that the first coefficient multiplies $S_2-S_1^2$ and the sum of the two then multiplies $S_1^2$:

$$\operatorname{Tr}(W'')^2=16\big[(N+8)u^2-2quv+qv^2\big]S_1^2+16\big[12uv+(\sigma-8)v^2\big](S_2-S_1^2).\tag{6}$$

The shell thus reproduces the two quartic terms of (1) and generates no third one.

## 4. Flow equations

Restore the cutoff by dividing lengths by $e^{dl}$, and keep the gradient term fixed by multiplying the field by $e^{(d-2)dl/2}$. This multiplies $r$ by $e^{2dl}$, and $u$ and $v$ by $e^{\epsilon\,dl}$. Increasing $l$ means going to longer distances. Define

$$\rho=r/\Lambda^2,\qquad U=4K_d\Lambda^{-\epsilon}u,\qquad V=4K_d\Lambda^{-\epsilon}v .$$

Insert (5) and (6) in (4) and compare with $\tfrac12rS_1+W$. By premise 2, the factor $(1+\rho)^{-2}$ in the quartic terms is replaced by 1. The result is

$$\frac{d\rho}{dl}=2\rho+\frac{(N+2)U-qV}{1+\rho},\tag{7}$$

$$\frac{dU}{dl}=\epsilon U-(N+8)U^2+2qUV-qV^2,\tag{8}$$

$$\frac{dV}{dl}=\epsilon V-12UV-(\sigma-8)V^2 .\tag{9}$$

The temperature enters through $\rho$. Let $\delta\rho$ be the deviation from the solution on which $\rho$ stays of order $\epsilon$. Linearising (7), to first order in the couplings, gives

$$\frac{d\,\delta\rho}{dl}=\frac{\delta\rho}{\nu(l)},\qquad \frac1{\nu(l)}=2-(N+2)U+qV .\tag{10}$$

I define the correlation length as $e^l/\Lambda$ at the value of $l$ where this linearised $\delta\rho$ reaches 1. At a fixed point $\nu$ is constant, and the correlation length is proportional to the initial $\delta\rho$ raised to the power $-\nu$.

I call a fixed point stable when both eigenvalues of the linearised equations (8) and (9) are negative. Nearby couplings then flow into it once the temperature has been tuned.

## 5. Fixed points

Since $q>0$, a fixed point of (8) with $U=0$ must have $V=0$. This is the Gaussian point. Both its eigenvalues equal $\epsilon$, so it is unstable.

For $U\ne0$ use the ratio $x=V/U=v/u$. Substituting $V=xU$ in (8), and forming $dx/dl=(dV/dl-x\,dU/dl)/U$, gives

$$\frac{dU}{dl}=U\big[\epsilon-UD(x)\big],\qquad \frac{dx}{dl}=U\,x\,Q(x),\tag{11}$$

with

$$D(x)=\sigma+7+q(x-1)^2,$$

$$Q(x)=qx^2-(2q+\sigma-8)x+N-4=q(x-1)^2-(\sigma-8)(x-1)+3 .\tag{12}$$

The function $D$ is positive for all real $x$. Each real zero $x^*$ of $xQ(x)$ therefore gives one fixed point, with finite and positive $U^*=\epsilon/D(x^*)$ and with $V^*=x^*U^*$. There are no others.

At such a point the derivative of $dx/dl$ with respect to $U$ vanishes, so the linearised flow in $(U,x)$ is triangular. Its eigenvalues are the diagonal entries,

$$-\epsilon\qquad\text{and}\qquad y=U^*\big[Q(x^*)+x^*Q'(x^*)\big].\tag{13}$$

Stability is decided by the sign of $y$, and (10) gives the exponent $\nu$.

**The $O(nm)$ point.** For $x^*=0$ we have $D=N+8$ and $Q=N-4$, so

$$U^*=\frac{\epsilon}{N+8},\qquad V^*=0,\qquad y=\frac{N-4}{N+8}\,\epsilon .\tag{14}$$

This point is stable for $nm<4$ and unstable for $nm>4$. The first marginal component number is thus $n=4/m$.

**The chiral and antichiral points.** The zeros of $Q$ are

$$x_\pm=1+\frac{\sigma-8\pm\sqrt\Delta}{2q},\qquad \Delta=(\sigma-8)^2-12q .\tag{15}$$

Because $Q'(x_\pm)=\pm\sqrt\Delta$, the couplings and second eigenvalues are

$$U_\pm=\frac{\epsilon}{D(x_\pm)},\qquad V_\pm=x_\pm U_\pm,\qquad y_\pm=\pm V_\pm\sqrt\Delta .\tag{16}$$

Where one of this pair is stable, I call it the chiral point and its partner the antichiral point.

## 6. Marginal component numbers

The pair is real when $\Delta\ge0$. Written out as a polynomial in $n$,

$$\Delta=n^2-2(5m+2)n+m^2-4m+52 .$$

Completing the square gives

$$\Delta=(n-5m-2)^2-24(m-1)(m+2).$$

Hence $\Delta=(n-n_+)(n-n_-)$, with

$$\boxed{\,n_\pm=5m+2\pm2\sqrt{6(m-1)(m+2)}\,}\tag{17}$$

**At one loop the fixed points $x_\pm$ are real if and only if $n$ lies outside the window $n_-<n<n_+$.** At either edge they merge and $y_\pm$ vanishes. Inside the window the zeros of $Q$ are complex.

For $n>n_+$ both points lie on the chiral side of the region (3). To see this, evaluate $Q(1)=3$ and $Q(x_b)=2(m+2)/(m-1)$, which are both positive. The minimum of $Q$ lies at $x-1=(\sigma-8)/2q$. This is positive because $n>5m+2\ge12$, and it is smaller than $x_b-1=1/(m-1)$ because $\sigma-8<2(n-1)$. Thus $1<x_-<x_+<x_b$. By (16), $x_-$ is stable and $x_+$ is unstable, and by (11) every initial ratio between 0 and $x_+$ flows to $x_-$.

For $m=2$, equation (17) becomes $n_\pm=12\pm4\sqrt6$, that is, $n_+$ = 21.8 and $n_-$ = 2.20. The polynomial is

$$Q=(n-1)x^2-(3n-8)x+2(n-2).$$

The product of its zeros has the sign of $n-2$. Their sum has the sign of $3n-8$, which is negative below the window because $n_-<8/3$. With (14) and (16), these signs give four regimes:

| Range of $n$ for $m=2$ | Zeros of $Q$ | Stable fixed point |
|---|---|---|
| $n>n_+$ | both positive | $x_-$, with $V>0$ |
| $n_-<n<n_+$ | complex | none |
| $2<n<n_-$ | both negative | $x_+$, with $V<0$ |
| $1<n<2$ | of opposite signs | $O(2n)$ point |

For $m\ge3$, the discriminant at $n=m$ is $52-8m(m+1)$, which is negative, so $n_-<m$. Among the integers with $n\ge m\ge2$, the case $n=m=2$ is therefore the single one below the window.

## 7. Flow without a stable point

Start from $U_0>0$ and $0<x_0<x_b$, and suppose that $Q>0$ on the whole interval from $x_0$ to $x_b$. This holds for every such start inside the window.

On that interval $D$ lies between $\sigma+7$ and some maximum $D_{\max}$. By (11), $U$ rises when it is below $\epsilon/D_{\max}$ and falls when it is above $\epsilon/(\sigma+7)$. Consequently

$$\min\Big(U_0,\frac{\epsilon}{D_{\max}}\Big)\le U\le\max\Big(U_0,\frac{\epsilon}{\sigma+7}\Big).\tag{18}$$

The lower bound keeps $dx/dl$ above a positive constant, so $x$ reaches $x_b$ at a finite value $l_b$. The upper bound keeps the couplings of order $\epsilon$ up to that point, as premise 2 requires. The flow therefore meets no fixed point and leaves the region in which the quartic potential is positive.

## 8. The stacked triangular XY antiferromagnet

As a model for your CsMnBr$_3$ sample I assume two-component spins $\mathbf s_j$ of variable length on triangular planes stacked directly above one another. Nearest neighbours are coupled antiferromagnetically within and between the planes. Each site also carries a local potential whose quartic term is a positive multiple of $|\mathbf s_j|^4$. What follows belongs to this model.

Let $\alpha$ and $\beta$ be the phase advances of a spin wave along two bonds in a plane that meet at the angle $2\pi/3$. The exchange energy of the wave within the plane is proportional to

$$\cos\alpha+\cos\beta+\cos(\alpha+\beta)=\tfrac12\big|1+e^{i\alpha}+e^{i(\alpha+\beta)}\big|^2-\tfrac32 .$$

It is lowest at $\alpha=\beta=\pm2\pi/3$, and the coupling between planes is lowest for a phase advance of $\pi$. There are thus two minima, $\pm\mathbf k_0$. Keeping the modes near them, write

$$\mathbf s_j=\sqrt2\,(\boldsymbol\phi_1\cos\theta_j+\boldsymbol\phi_2\sin\theta_j),\qquad \theta_j=\mathbf k_0\cdot\mathbf R_j .$$

This identifies $n=m=2$. The squared spin length is

$$|\mathbf s_j|^2=S_1+(G_{11}-G_{22})\cos2\theta_j+2G_{12}\sin2\theta_j .$$

The phase takes the six multiples of $\pi/3$ equally often, so the sines and cosines of $2\theta_j$ and $4\theta_j$ average to zero. Using $(G_{11}-G_{22})^2+4G_{12}^2=2S_2-S_1^2$, the site average is

$$\overline{|\mathbf s_j|^4}=S_1^2+\tfrac12(2S_2-S_1^2)=\tfrac32S_1^2+(S_2-S_1^2).$$

Threefold symmetry makes the quadratic gradient term isotropic within the planes. Rescaling the stacking axis and the field brings it to the form (1) and multiplies $u$ and $v$ by a common factor. The model therefore starts at $x_0=2/3$, on the chiral side, and the boundary (3) is at $x_b=2$.

For $n=m=2$, equation (12) gives $Q=x(x+2)$ and $D=x^2-2x+12$. One zero of $Q$ coincides with the $O(4)$ point, where $y=0$. The other is $x=-2$, with $U^*=\epsilon/20$ and $y=\epsilon/5$, an unstable point on the collinear side. So although $n=2$ lies below $n_-$, there is no fixed point with $V>0$. Since $Q>0$ for all $x>0$, Section 7 applies.

To integrate the flow, put $U=Ye^{\epsilon l}$ and $\tau=(e^{\epsilon l}-1)/\epsilon$. Equations (11) become $dY/d\tau=-Y^2D$ and $dx/d\tau=Yx^2(x+2)$. Their ratio is

$$\frac{d\ln Y}{dx}=-\frac{x^2-2x+12}{x^2(x+2)}=\frac4x-\frac6{x^2}-\frac5{x+2},$$

and integration gives

$$U=U_0\,e^{\epsilon l}\,\frac{h(x)}{h(x_0)},\qquad h(x)=\frac{x^4e^{6/x}}{(x+2)^5}.\tag{19}$$

The equation for $x$ now separates, giving $U_0\tau=C(x)$ with

$$C(x)=h(x_0)\int_{x_0}^x\frac{(z+2)^4}{z^6}\,e^{-6/z}\,dz .$$

The substitution $w=1+2/z$ turns the integrand into $-\tfrac12w^4e^{-3(w-1)}\,dw$. Four integrations by parts show that $w^4e^{-3w}$ has the antiderivative $-e^{-3w}p(w)$, where

$$p(w)=\tfrac13w^4+\tfrac49w^3+\tfrac49w^2+\tfrac8{27}w+\tfrac8{81}.$$

With $w=1+2/x$ and $w_0=1+2/x_0$, the scale at which the ratio reaches $x$ is then given by

$$e^{\epsilon l}=1+\frac{\epsilon\,C(x)}{U_0},\qquad C(x)=\frac{e^{3(w_0-w)}p(w)-p(w_0)}{2x_0w_0^5}.\tag{20}$$

For the temperature variable, (10) reads $1/\nu(l)=2-U(6-x)$. Since $U\,dl=dx/[x^2(x+2)]$,

$$\int_0^{l_b}U(6-x)\,dl=\int_{2/3}^{2}\Big(\frac3{x^2}-\frac2x+\frac2{x+2}\Big)dx=3-2\ln2 .$$

Thus $\delta\rho$ is multiplied by $4e^{-3}e^{2l_b}$ on the way to the boundary. It arrives there with the value 1 if its initial value is

$$t_b=\tfrac14e^{3}\,e^{-2l_b}.\tag{21}$$

## 9. Numerical illustration

I take the one-loop equations at $\epsilon$ = 1 as the definition of the three-dimensional model flow. I assume an initial coupling $U_0$ = 0.05 and a cutoff length $1/\Lambda$ = 1 nm within the planes. I also assume that the initial $\delta\rho$ equals $t=(T-T_0)/T_0$, where $T_0$ is the temperature at which it vanishes. Equations (10), (19) and (20) then give:

| $x=V/U$ | Scale factor $e^l$ | $U$ | Running exponent $\nu(l)$ |
|---|---|---|---|
| $2/3$ | 1 | 0.05 | 0.577 |
| $1$ | 12.2 | 0.0850 | 0.635 |
| $3/2$ | 39.9 | 0.0885 | 0.624 |
| $2$ | 66.3 | 0.0877 | 0.606 |

The tabulated couplings lie below $\epsilon/11$, in agreement with (18), and the running exponent first rises and then falls. With $C(2)$ = 3.27, the boundary is reached at the length $e^{l_b}/\Lambda$ = 66.3 nm, and (21) gives $t_b$ = 0.00114.

For $t>t_b$ the model reaches its correlation length while the quartic potential is still positive, and that length grows on cooling with the drifting exponent of the table. For $0<t<t_b$ the flow arrives first at the boundary $V=2U$, at 66.3 nm, without having met a chiral fixed point.